# Why heavily doped microcrystalline silicon can show an inverse Meyer-Neldel rule: a program that tests the result

```python
"""
Inverse Meyer-Neldel rule from Fermi-level motion in a crystallite band.

Electrons of fixed density n fill a parabolic band (edge at energy zero).
Current needs a transport edge at energy OFFSET in disordered tissue:
    sigma = sigma_M exp(-(OFFSET - E_F(n,T))/kT).
Result under test, with eta = E_F/kT, F_j normalized Fermi integrals,
G = F_1/2/F_-1/2 and q = 1.5 dG/deta:
    E_a = OFFSET - 1.5 kT G,   ln(sigma_0/sigma_M) = eta - 1.5 G,
    E_MN = dE_a/dln(sigma_0) = -kT q/(1-q),  with 0 < q < 1.
Energies in eV, densities in cm^-3, temperatures in K.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

K = sc.k / sc.e
T0 = 300.0
KT = K * T0
OFFSET = 0.20            # transport edge above crystallite band edge, eV
SIGMA_M = 150.0          # prefactor at the transport edge, S/cm
MASS_L, MASS_T, VALLEYS = 0.916, 0.190, 6
MASS_VALLEY = (MASS_L * MASS_T**2) ** (1 / 3)
MASS_DOS = VALLEYS ** (2 / 3) * MASS_VALLEY
EPS_R = 11.7
DENSITIES = np.array([3e19, 5e19, 7e19, 1e20, 1.5e20])
TISSUE_NM, GRAIN_NM = 5.0, 20.0


def legendre(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# density of states is DOS_UNIT*sqrt(E), in cm^-3 eV^-1
DOS_UNIT = ((2 * MASS_DOS * sc.m_e / sc.hbar**2) ** 1.5
            / (2 * np.pi**2) * sc.e**1.5 * 1e-6)


def silicon_band(alpha=0.0, count=300):
    """Energies and state weights; alpha is the nonparabolicity in 1/eV."""
    x, w = legendre(0.0, np.sqrt(1.6), count)
    e = x * x
    g = x * np.sqrt(1 + alpha * e) * (1 + 2 * alpha * e)
    return e, DOS_UNIT * g * 2 * x * w


def tailed_band(rms):
    """Parabolic band averaged over a Gaussian potential."""
    e, w = silicon_band()
    t, h = np.polynomial.hermite.hermgauss(24)
    energies = (e[:, None] + np.sqrt(2) * rms * t[None, :]).ravel()
    return energies, (w[:, None] * h[None, :] / np.sqrt(np.pi)).ravel()


def electrons(band, level, temp):
    return np.sum(band[1] * expit((level - band[0]) / (K * temp)))


def fermi_level(band, n, temp):
    return brentq(lambda u: electrons(band, u, temp) - n,
                  -1.0, 1.0, xtol=1e-15, rtol=1e-14)


def tangent(barrier, n):
    """Arrhenius tangent at T0: activation energy, ln(sigma_0/sigma_M)."""
    h = 1e-3

    def log_sigma(s):
        return -barrier(n, T0 / s) * s / KT

    ea = -(log_sigma(1 + h) - log_sigma(1 - h)) / (2 * h) * KT
    return ea, log_sigma(1.0) + ea / KT


SCALE = np.linspace(0.85, 1.15, 9)       # T0/T in the fitted window


def arrhenius_fit(barrier, n):
    beta = SCALE / KT
    y = np.array([-barrier(n, T0 / s) for s in SCALE]) * beta
    slope, intercept = np.polyfit(beta, y, 1)
    return -slope, intercept, np.max(np.abs(y - slope * beta - intercept))


def doping_series(barrier):
    fits = np.array([arrhenius_fit(barrier, n) for n in DENSITIES])
    slope = np.polyfit(fits[:, 0], fits[:, 1], 1)[0]
    return 1 / slope, fits


def fermi_integral(j, eta):
    return float(mp.re(-mp.polylog(mp.mpf(j) + 1, -mp.exp(eta))))


def closed_form(eta):
    """G, q and E_MN from Fermi integrals."""
    f1, f2, f3 = [fermi_integral(j, eta) for j in (0.5, -0.5, -1.5)]
    q = 1.5 * (1 - f1 * f3 / f2**2)
    return f1 / f2, q, -KT * q / (1 - q)


BAND = silicon_band()


def base_barrier(n, temp):
    return OFFSET - fermi_level(BAND, n, temp)


# Arrhenius tangents from the definition against the closed forms
table = []
for n in DENSITIES:
    level = fermi_level(BAND, n, T0)
    eta = level / KT
    G, q, emn = closed_form(eta)
    ea, ln0 = tangent(base_barrier, n)
    assert abs(ea - (OFFSET - 1.5 * KT * G)) < 1e-6
    assert abs(ln0 - (eta - 1.5 * G)) < 1e-4
    lo, hi = tangent(base_barrier, 0.99 * n), tangent(base_barrier, 1.01 * n)
    measured = (hi[0] - lo[0]) / (hi[1] - lo[1])
    assert abs(measured / emn - 1) < 2e-3
    table.append((n, level, eta, ea, ln0, q, emn))
table = np.array(table)

# the bounds on q from far below to far inside the band
q_scan = [closed_form(eta)[1] for eta in np.linspace(-8, 20, 15)]
assert min(q_scan) > 0 and max(q_scan) < 1
assert np.all(np.diff(q_scan) > 0)


# many kT above the band edge, the curvature of ln(density of states)
# decides the sign; nearer the edge even a flat band gives E_MN < 0
def inverse_emn(band, level):
    def barrier(n, temp):
        return 0.5 - fermi_level(band, n, temp)
    a = tangent(barrier, electrons(band, level - 2e-3, T0))
    b = tangent(barrier, electrons(band, level + 2e-3, T0))
    return (b[1] - a[1]) / (b[0] - a[0])


def curvature_rule(second_derivative):
    return KT + 1 / (np.pi**2 / 3 * KT * second_derivative)


deep = 1 / inverse_emn(BAND, 0.40)
deep_rule = curvature_rule(-1 / (2 * 0.40**2))
assert deep < 0 and abs(deep / deep_rule - 1) < 0.04
e_gap, w_gap = legendre(-1.0, 1.0, 400)
WIDTH = 0.2
gap = (e_gap, w_gap * np.cosh(e_gap / WIDTH))
convex = 1 / inverse_emn(gap, 0.10)
convex_rule = curvature_rule(1 / (WIDTH * np.cosh(0.10 / WIDTH)) ** 2)
assert convex > 0 and abs(convex / convex_rule - 1) < 0.04
flat_slope = inverse_emn(legendre(0.0, 1.5, 400), 0.25)
band_slope = inverse_emn(BAND, 0.25)
assert abs(flat_slope) < 0.1 * abs(band_slope)

# a common linear drift of the offset rescales all prefactors alike
DRIFT = 1e-4             # eV/K


def drifting_barrier(n, temp):
    return base_barrier(n, temp) - DRIFT * (temp - T0)


for n in DENSITIES[[0, -1]]:
    a, b = tangent(base_barrier, n), tangent(drifting_barrier, n)
    assert abs(b[1] - a[1] - DRIFT / K) < 1e-4
    assert abs(b[0] - a[0] - DRIFT * T0) < 1e-6

# simulated experiment: Arrhenius fits, then regression over doping
emn_fit, fits = doping_series(base_barrier)
assert table[:, 6].min() < emn_fit < table[:, 6].max() < 0
correlation = np.corrcoef(fits[:, 0], fits[:, 1])[0, 1]
coarse = silicon_band(count=150)
emn_coarse = doping_series(
    lambda n, t: OFFSET - fermi_level(coarse, n, t))[0]
assert abs(emn_coarse - emn_fit) < 1e-6

# exchange part of the chemical potential, first order, unscreened
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R) * 1e9     # eV nm


def exchange(n, temp):
    kt = K * temp
    f = expit((fermi_level(BAND, n, temp) - BAND[0]) / kt)
    nc = 2e-6 * (MASS_DOS * sc.m_e * sc.k * temp
                 / (2 * np.pi * sc.hbar**2)) ** 1.5
    f_minus_half = np.sum(BAND[1] * f * (1 - f)) / nc
    k_t = np.sqrt(2 * MASS_VALLEY * sc.m_e * kt * sc.e) / sc.hbar * 1e-9
    return -COULOMB * k_t * f_minus_half / (2 * np.sqrt(np.pi))


# its closed form against the Fermi-surface average of the self-energy
eta_x = 2.0
xs, ws = legendre(0.0, 6.5, 60)
self_energy = np.array([
    -quad(lambda y: y * expit(eta_x - y * y)
          * np.log(abs((a + y) / (a - y))), 0, 7, points=[a],
          limit=200)[0] / (np.pi * a) for a in xs])
fx = expit(eta_x - xs**2)
surface = ws * fx * (1 - fx) * xs**2
average = np.sum(surface * self_energy) / np.sum(surface)
expected = -fermi_integral(-0.5, eta_x) / (2 * np.sqrt(np.pi))
assert abs(average / expected - 1) < 1e-4

# neglected effects, each put back into the simulated experiment
TAIL, ALPHA, TRAPS = 0.025, 0.5, 3e12
tail_band, bent_band = tailed_band(TAIL), silicon_band(ALPHA)


# Full depletion is assumed, but a barrier this low cannot expel the electrons.
# A Poisson barrier that keeps them is 22 to 13 meV high over the series and
# shifts E_MN the other way, to about -45 meV.
def trap_barrier(n):
    eps = EPS_R * sc.epsilon_0 * 1e-2    # F/cm
    return sc.e * TRAPS**2 / (8 * eps * n)


variants = {
    "Gaussian tail": lambda n, t: OFFSET - fermi_level(tail_band, n, t),
    "nonparabolic band": lambda n, t: OFFSET - fermi_level(bent_band, n, t),
    "unscreened exchange": lambda n, t: base_barrier(n, t) - exchange(n, t),
    "full Fermi factor": lambda n, t:
        K * t * np.logaddexp(0, base_barrier(n, t) / (K * t)),
    "full-depletion traps": lambda n, t: base_barrier(n, t) + trap_barrier(n),
}
outcome = {name: doping_series(b) for name, b in variants.items()}
assert all(r[0] < 0 for r in outcome.values())


# tunnelling below the transport edge relative to flow above it
TUNNEL_MASS = 0.3


def tunnel_ratio(thickness, level):
    def supply(e):
        return np.logaddexp(0, (level - e) / KT)

    def through(e):
        kappa = np.sqrt(2 * TUNNEL_MASS * sc.m_e * sc.e
                        * max(OFFSET - e, 0)) / sc.hbar * 1e-9
        return np.exp(-2 * thickness * kappa) * supply(e)

    below = quad(through, 0, OFFSET, limit=200)[0]
    return below / quad(supply, OFFSET, OFFSET + 40 * KT)[0]


top_level = table[-1, 1]
assert tunnel_ratio(TISSUE_NM, top_level) < 0.3
sigma_300 = SIGMA_M * np.exp(-(OFFSET - table[:, 1]) / KT)
MOBILITY = 30.0          # in crystallites, cm2/Vs
grain_sigma = sc.e * DENSITIES[-1] * MOBILITY
series_share = (GRAIN_NM / grain_sigma) / (TISSUE_NM / sigma_300[-1])
DONOR_DEPTH = 0.045      # eV
bohr = COULOMB / (2 * DONOR_DEPTH)
mott = (0.26 / bohr) ** 3 * 1e21
assert mott < DENSITIES[0]

print(f"temperature {T0:.0f} K, kT = {1e3*KT:.2f} meV")
print(f"offset {OFFSET:.2f} eV, sigma_M {SIGMA_M:.0f} S/cm")
print(f"density-of-states mass {MASS_DOS:.3f} m_e, eps_r {EPS_R}")
print("tangent at 300 K:")
print("n(cm^-3) E_F(meV) eta E_a(meV) ln(s0/sM) q E_MN(meV)")
for n, lev, eta, ea, ln0, q, emn in table:
    print(f"{n:.1e} {1e3*lev:.1f} {eta:.3f} {1e3*ea:.1f} "
          f"{ln0:.3f} {q:.3f} {1e3*emn:.1f}")
print(f"fits from {T0/SCALE[-1]:.0f} to {T0/SCALE[0]:.0f} K:")
print("n(cm^-3) E_a(meV) sigma_0(S/cm) sigma at 300 K(S/cm)")
for n, fit, s in zip(DENSITIES, fits, sigma_300):
    print(f"{n:.1e} {1e3*fit[0]:.1f} {SIGMA_M*np.exp(fit[1]):.1f} {s:.3f}")
print(f"largest misfit in ln sigma: {fits[:, 2].max():.4f}")
print(f"regressed E_MN = {1e3*emn_fit:.1f} meV, r = {correlation:.4f}")
print(f"E_MN shift, 150 to 300 nodes: {1e3*abs(emn_fit-emn_coarse):.1e} meV")
rise = table[-1, 2] - table[0, 2]
pre = table[-1, 4] - table[0, 4]
print(f"rise of ln sigma at 300 K over series: {rise:.3f}")
print(f"  from E_a {rise-pre:.3f}, from prefactor {pre:.3f}")
edge = closed_form(0.0)
print(f"E_F at band edge: q = {edge[1]:.3f}, E_MN = {1e3*edge[2]:.1f} meV")
print(f"q over eta -8 to 20: {min(q_scan):.2e} to {max(q_scan):.4f}")
print(f"E_F 0.40 eV in band: E_MN {deep:.3f} eV, rule {deep_rule:.3f} eV")
print(f"convex gap, cosh width {WIDTH} eV, E_F 0.10 eV from centre:")
print(f"  E_MN {convex:.3f} eV, rule {convex_rule:.3f} eV")
print(f"1/E_MN at E_F 0.25 eV: flat {flat_slope:.4f}, "
      f"parabolic {band_slope:.4f} per eV")
print(f"offset drop {1e3*DRIFT:.1f} meV/K: sigma_0 times "
      f"{np.exp(DRIFT/K):.2f}")
print(f"tail rms {1e3*TAIL:.0f} meV, nonparabolicity {ALPHA} /eV, "
      f"traps {TRAPS:.0e} cm^-2")
print("effect put back: E_MN(meV), E_a first and last(meV)")
for name, (emn, f) in outcome.items():
    print(f"  {name}: {1e3*emn:.1f}, {1e3*f[0,0]:.1f}, {1e3*f[-1,0]:.1f}")
ex = outcome["unscreened exchange"][1][:, 0] * 1e3
print("E_a with exchange (meV): " + " ".join(f"{v:.1f}" for v in ex))
print(f"exchange shift of E_F: {1e3*exchange(DENSITIES[0], T0):.1f} to "
      f"{1e3*exchange(DENSITIES[-1], T0):.1f} meV")
print(f"full-depletion trap barrier: {1e3*trap_barrier(DENSITIES[0]):.1f} to "
      f"{1e3*trap_barrier(DENSITIES[-1]):.1f} meV")
print(f"tunnel/over-edge flow at top doping, mass {TUNNEL_MASS} m_e:")
for d in (TISSUE_NM, 3.0, 2.0):
    print(f"  tissue {d:.0f} nm: {tunnel_ratio(d, top_level):.3f}")
print(f"grain {GRAIN_NM:.0f} nm, mobility {MOBILITY:.0f} cm2/Vs: "
      f"grain/tissue resistance {series_share:.4f}")
print(f"donor depth {1e3*DONOR_DEPTH:.0f} meV: Mott density {mott:.1e} cm^-3")
print("all tests passed")
```

It prints:

```
temperature 300 K, kT = 25.85 meV
offset 0.20 eV, sigma_M 150 S/cm
density-of-states mass 1.060 m_e, eps_r 11.7
tangent at 300 K:
n(cm^-3) E_F(meV) eta E_a(meV) ln(s0/sM) q E_MN(meV)
3.0e+19 12.2 0.473 146.6 -1.591 0.398 -17.1
5.0e+19 31.9 1.232 137.4 -1.191 0.545 -31.0
7.0e+19 46.9 1.813 128.4 -0.956 0.645 -47.0
1.0e+20 65.3 2.527 115.5 -0.740 0.745 -75.4
1.5e+20 90.7 3.510 95.3 -0.539 0.839 -134.8
fits from 261 to 353 K:
n(cm^-3) E_a(meV) sigma_0(S/cm) sigma at 300 K(S/cm)
3.0e+19 146.4 30.1 0.105
5.0e+19 137.2 45.0 0.225
7.0e+19 128.2 57.0 0.401
1.0e+20 115.4 70.8 0.820
1.5e+20 95.2 86.7 2.191
largest misfit in ln sigma: 0.0087
regressed E_MN = -51.1 meV, r = -0.9525
E_MN shift, 150 to 300 nodes: 1.4e-13 meV
rise of ln sigma at 300 K over series: 3.037
  from E_a 1.985, from prefactor 1.052
E_F at band edge: q = 0.308, E_MN = -11.5 meV
q over eta -8 to 20: 1.78e-04 to 0.9958
E_F 0.40 eV in band: E_MN -3.628 eV, rule -3.737 eV
convex gap, cosh width 0.2 eV, E_F 0.10 eV from centre:
  E_MN 0.617 eV, rule 0.624 eV
1/E_MN at E_F 0.25 eV: flat -0.0236, parabolic -0.7577 per eV
offset drop 0.1 meV/K: sigma_0 times 3.19
tail rms 25 meV, nonparabolicity 0.5 /eV, traps 3e+12 cm^-2
effect put back: E_MN(meV), E_a first and last(meV)
  Gaussian tail: -60.3, 154.1, 96.7
  nonparabolic band: -48.0, 145.7, 98.0
  unscreened exchange: -41.0, 167.1, 133.4
  full Fermi factor: -56.2, 146.3, 93.8
  full-depletion traps: -54.8, 152.2, 96.3
E_a with exchange (meV): 167.1 163.8 158.6 149.5 133.4
exchange shift of E_F: -12.9 to -32.9 meV
full-depletion trap barrier: 5.8 to 1.2 meV
tunnel/over-edge flow at top doping, mass 0.3 m_e:
  tissue 5 nm: 0.159
  tissue 3 nm: 1.412
  tissue 2 nm: 8.154
grain 20 nm, mobility 30 cm2/Vs: grain/tissue resistance 0.0122
donor depth 45 meV: Mott density 6.9e+18 cm^-3
all tests passed
```
